# Drift Velocity from Energy Gains in Monte Carlo Transport: a program that tests the result

```python
# RESULT UNDER TEST
# For a constant force f along z, the drift velocity of a Monte Carlo path is
#     v_d = sum(E_end - E_start over free flights) / (f * total flight time),
# and equals the time average of the group velocity v_z = (1/hbar) dE/dk_z.
# Band: E(1 + a E) = hbar^2 k^2 / 2m  (a = nonparabolicity).
# Units inside: energy eV, length nm, time fs, wave number 1/nm.
# One nm/fs is 10 x 10^7 cm/s. Material parameters are rough GaN-like values.
# The single-valley model holds only while electrons stay below the satellite
# valleys, so the time spent above their edge is tested in high-field runs.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

HBAR = sc.hbar / sc.e * 1e15                    # eV fs
HBAR2_M0 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18  # eV nm^2
KB = sc.k / sc.e                                # eV/K
COULOMB = sc.e / sc.epsilon_0 * 1e9             # e^2/eps0, eV nm
PHONON = 0.092                                  # optical phonon, eV
EPS_HIGH, EPS_STATIC = 5.35, 8.9
DEFORMATION = 8.0                               # acoustic potential, eV
ELASTIC_GPA = 265.0
ELASTIC = ELASTIC_GPA * 1e9 / sc.e * 1e-27      # eV/nm^3
E_CEILING = 6.0                                 # top of rate table, eV
SAT_E, SAT_MASS, SAT_COUNT = 1.5, 0.4, 6        # rough satellite valleys
GAP, BREAKDOWN = 3.4, 3.0                       # rough, eV and MV/cm
TICK = 20.0                                     # clock spacing, fs
TO_CM = 10.0                                    # nm/fs to 10^7 cm/s


class Crystal:
    def __init__(self, mass=0.20, temperature=300.0, extra_phonons=0.0,
                 nonparabolicity=0.2):
        self.mass, self.a = mass, nonparabolicity
        self.h2m = HBAR2_M0 / mass
        self.kt = KB * temperature
        self.occupancy = 1 / np.expm1(PHONON / self.kt) + extra_phonons
        coupling = COULOMB * PHONON * (1 / EPS_HIGH - 1 / EPS_STATIC) / 2
        self.coupling = coupling
        self.polar_factor = coupling / (2 * np.pi * HBAR * self.h2m)
        self.acoustic_factor = (DEFORMATION**2 * self.kt
                                / (np.pi * HBAR * ELASTIC * self.h2m))

    def energy(self, k2):
        g = self.h2m * k2 / 2
        return 2 * g / (1 + np.sqrt(1 + 4 * self.a * g))

    def wave_number(self, e):
        return np.sqrt(2 * e * (1 + self.a * e) / self.h2m)

    def velocity(self, kz, k2):
        return self.h2m * kz / HBAR / np.sqrt(1 + 2 * self.a * self.h2m * k2)

    def polar_rate(self, k, e_final, weight):
        e_final = np.maximum(e_final, 0.0)
        kf = self.wave_number(e_final)
        return (self.polar_factor * weight * (1 + 2 * self.a * e_final) / k
                * np.log((k + kf) / np.abs(k - kf)))

    def rates(self, k, e):
        emission = self.polar_rate(k, e - PHONON, self.occupancy + 1)
        absorption = self.polar_rate(k, e + PHONON, self.occupancy)
        acoustic = self.acoustic_factor * k * (1 + 2 * self.a * e)
        return emission, absorption, acoustic

    def bloch_overlap(self, e, ef, mu):
        a = self.a
        top = np.sqrt((1 + a * e) * (1 + a * ef)) + a * np.sqrt(e * ef) * mu
        return top**2 / ((1 + 2 * a * e) * (1 + 2 * a * ef))


def thermal_grid(crystal):
    k = np.linspace(0, crystal.wave_number(40 * crystal.kt), 8001)
    return k, k**2 * np.exp(-crystal.energy(k**2) / crystal.kt)


def thermal_sample(crystal, n, rng):
    k, weight = thermal_grid(crystal)
    cdf = np.concatenate(([0], np.cumsum((weight[1:] + weight[:-1]) / 2)))
    size = np.interp(rng.random(n), cdf / cdf[-1], k)
    mu = rng.uniform(-1, 1, n)
    return size * mu, size * np.sqrt(1 - mu**2)


def polar_cosine(k, kf, rng):
    low, high = np.abs(k - kf), k + kf
    q = low * (high / low)**rng.random(len(k))
    return np.clip((k**2 + kf**2 - q**2) / (2 * k * kf), -1, 1)


def simulate(crystal, field_kv_cm, n, warm, steps, seed, overlap=False):
    rng = np.random.default_rng(seed)
    f = field_kv_cm * 1e-4                       # eV/nm
    table_e = np.linspace(1e-4, E_CEILING, 12000)
    table = sum(crystal.rates(crystal.wave_number(table_e), table_e))
    ceiling = 1.02 * table.max()
    kz, kp = thermal_sample(crystal, n, rng)
    gain, elapsed, direct = np.zeros(n), np.zeros(n), np.zeros(n)
    tick_v, ticks = np.zeros(n), np.zeros(n)
    wait = rng.random(n) * TICK
    nodes, weights = np.polynomial.legendre.leggauss(4)
    nodes, weights = (nodes + 1) / 2, weights / 2
    energies, sum_kz = [], 0.0
    net_phonons = real_events = 0
    e_start, first_half = 0.0, None
    for step in range(warm + steps):
        dt = rng.exponential(1 / ceiling, n)
        shift = f * dt / HBAR
        if step >= warm:
            e0 = crystal.energy(kz**2 + kp**2)
            if step == warm:
                e_start = e0.sum()
            if step == warm + steps // 2:
                first_half = gain.sum() / f / elapsed.sum()
                half_gain, half_time = gain.sum(), elapsed.sum()
            for x, w in zip(nodes, weights):
                z = kz + x * shift
                direct += w * dt * crystal.velocity(z, z**2 + kp**2)
            idx = np.flatnonzero(wait < dt)
            while idx.size:
                z = kz[idx] + f * wait[idx] / HBAR
                k2 = z**2 + kp[idx]**2
                tick_v[idx] += crystal.velocity(z, k2)
                ticks[idx] += 1
                energies.append(crystal.energy(k2))
                sum_kz += z.sum()
                wait[idx] += TICK
                idx = idx[wait[idx] < dt[idx]]
            wait -= dt
        kz = kz + shift
        k = np.maximum(np.sqrt(kz**2 + kp**2), 1e-6)
        e1 = crystal.energy(kz**2 + kp**2)
        if step >= warm:
            gain += e1 - e0
            elapsed += dt
        emission, absorption, acoustic = crystal.rates(k, e1)
        total = emission + absorption + acoustic
        assert total.max() <= ceiling and e1.max() < E_CEILING
        u = rng.random(n) * ceiling
        hit = np.flatnonzero(u < total)
        emitted = u[hit] < emission[hit]
        absorbed = ~emitted & (u[hit] < emission[hit] + absorption[hit])
        change = absorbed.astype(int) - emitted.astype(int)
        ef = np.maximum(e1[hit] + PHONON * change, 0)
        kf = crystal.wave_number(ef)
        mu = rng.uniform(-1, 1, len(hit))
        polar = change != 0
        mu[polar] = polar_cosine(k[hit][polar], kf[polar], rng)
        if overlap:
            keep = (rng.random(len(hit))
                    < crystal.bloch_overlap(e1[hit], ef, mu))
            hit, kf, mu, change = hit[keep], kf[keep], mu[keep], change[keep]
        old = np.clip(kz[hit] / k[hit], -1, 1)
        new = old * mu + (np.sqrt((1 - old**2) * (1 - mu**2))
                          * np.cos(2 * np.pi * rng.random(len(hit))))
        new = np.clip(new, -1, 1)
        kz[hit], kp[hit] = kf * new, kf * np.sqrt(1 - new**2)
        if step >= warm:
            net_phonons -= int(change.sum())
            real_events += len(hit)
    time = elapsed.sum()
    v = gain.sum() / f / time
    v_clock = tick_v.sum() / ticks.sum()
    residual = gain / f - v * elapsed
    clock_residual = TICK * (tick_v - v_clock * ticks)
    scale = np.sqrt(n) * elapsed.mean()
    return dict(
        v=v, error=residual.std() / scale, direct=direct.sum() / time,
        clock=v_clock, clock_error=(clock_residual - residual).std() / scale,
        energies=np.concatenate(energies), mean_kz=sum_kz / ticks.sum(),
        gain=gain.sum(), net=net_phonons, events=real_events, time=time,
        stored=crystal.energy(kz**2 + kp**2).sum() - e_start,
        halves=(first_half,
                (gain.sum() - half_gain) / f / (time - half_time)),
        ceiling=ceiling, null=1 - real_events / (n * steps), n=n)


gan = Crystal()
FIELD = 70.0                                     # kV/cm
force = FIELD * 1e-4                             # eV/nm
rng = np.random.default_rng(11)

# Group velocity against finite differences of the band energy.
for z, p in [(0.3, 0.2), (-1.1, 0.7), (2.5, 1.0)]:
    h = 1e-5
    slope = (gan.energy((z + h)**2 + p**2)
             - gan.energy((z - h)**2 + p**2)) / (2 * h * HBAR)
    assert abs(slope / gan.velocity(z, z**2 + p**2) - 1) < 1e-7


# Collision rates against a golden-rule sum with a narrow Gaussian delta.
def golden_rule(k, e_final, matrix):
    width = 0.003
    kk = np.linspace(0, 3, 6001)
    delta = (np.exp(-((gan.energy(kk**2) - e_final) / width)**2 / 2)
             / (width * np.sqrt(2 * np.pi)))
    mu, w = np.polynomial.legendre.leggauss(200)
    q2 = k**2 + kk[:, None]**2 - 2 * k * kk[:, None] * mu
    angular = (matrix(q2) * w).sum(axis=1)
    return (2 * np.pi / HBAR * (kk**2 * delta * angular).sum()
            * (kk[1] - kk[0]) / (4 * np.pi**2))


e_test = 0.3
k_test = gan.wave_number(e_test)
em, ab, ac = gan.rates(k_test, e_test)
em_sum = golden_rule(k_test, e_test - PHONON,
                     lambda q2: gan.coupling * (gan.occupancy + 1) / q2)
ab_sum = golden_rule(k_test, e_test + PHONON,
                     lambda q2: gan.coupling * gan.occupancy / q2)
ac_sum = golden_rule(k_test, e_test, lambda q2: np.ones_like(q2)
                     * DEFORMATION**2 * gan.kt / ELASTIC)
# The finite delta width leaves an error below a few parts in a thousand.
for closed, summed in [(em, em_sum), (ab, ab_sum), (ac, ac_sum)]:
    assert abs(summed / closed - 1) < 4e-3

# Sampled polar scattering angles against the 1/q^2 angular weight.
kf_test = gan.wave_number(e_test - PHONON)
mu, w = np.polynomial.legendre.leggauss(200)
w = w / (k_test**2 + kf_test**2 - 2 * k_test * kf_test * mu)
sampled = polar_cosine(np.full(200000, k_test), np.full(200000, kf_test), rng)
assert abs(sampled.mean() - (w * mu).sum() / w.sum()) < 0.006

# Known-answer model: constant rate, each collision restores equilibrium.
TAU, FLIGHTS = 100.0, 400000
z0, p0 = thermal_sample(gan, FLIGHTS, rng)
t = rng.exponential(TAU, FLIGHTS)
z1 = z0 + force * t / HBAR
gains = gan.energy(z1**2 + p0**2) - gan.energy(z0**2 + p0**2)
v_reset = gains.sum() / force / t.sum()
reset_error = ((gains / force - v_reset * t).std()
               / np.sqrt(FLIGHTS) / t.mean())
kgrid, thermal_weight = thermal_grid(gan)
kgrid, thermal_weight = kgrid[::20], thermal_weight[::20]
mu, w = np.polynomial.legendre.leggauss(24)
s, ws = np.polynomial.laguerre.laggauss(60)
v_exact = 0.0
for si, wi in zip(s, ws):
    z = kgrid[:, None] * mu + force * TAU * si / HBAR
    k2 = z**2 + kgrid[:, None]**2 * (1 - mu**2)
    average = (gan.velocity(z, k2) * w).sum(axis=1) / 2
    v_exact += wi * (average * thermal_weight).sum() / thermal_weight.sum()
assert abs(v_reset - v_exact) < 5 * reset_error
v_unweighted = (gains / (force * t)).mean()
assert v_unweighted < 0.8 * v_exact
zm = (z0 + z1) / 2
mid = gan.velocity(zm, zm**2 + p0**2) * t
v_midpoint = mid.sum() / t.sum()
mid_error = (mid - gains / force).std() / np.sqrt(FLIGHTS) / t.mean()
assert v_midpoint - v_reset > 5 * mid_error

# Nearly field-free simulation must keep the equilibrium mean energy.
rest = simulate(gan, 0.1, 4000, 300, 300, 21)
kgrid, thermal_weight = thermal_grid(gan)
e_equilibrium = ((gan.energy(kgrid**2) * thermal_weight).sum()
                 / thermal_weight.sum())
e_rest = rest["energies"].mean()
# Five percent allows for the finite number of electrons.
assert abs(e_rest / e_equilibrium - 1) < 0.05

# Main high-field run.
run = simulate(gan, FIELD, 6000, 700, 1400, 31)
v = run["v"]
assert abs(run["direct"] / v - 1) < 1e-6
assert abs(run["clock"] - v) < 5 * run["clock_error"]
ledger = PHONON * run["net"] + run["stored"]
assert abs(ledger / run["gain"] - 1) < 1e-8
assert abs(run["halves"][1] / run["halves"][0] - 1) < 0.02
assert (run["energies"] > SAT_E).mean() < 0.01
v_band_mass = gan.h2m * run["mean_kz"] / HBAR
assert v_band_mass > v + 5 * run["error"]
e_mean = run["energies"].mean()

# One flight followed by hand.
z, p, duration = 0.5, 0.5, 20.0
z_end = z + force * duration / HBAR
e_a, e_b = gan.energy(z**2 + p**2), gan.energy(z_end**2 + p**2)
v_flight = (e_b - e_a) / (force * duration)
v_integral = quad(lambda x: gan.velocity(
    z + force * x / HBAR, (z + force * x / HBAR)**2 + p**2),
    0, duration)[0] / duration
assert abs(v_flight / v_integral - 1) < 1e-10

# Sizes of neglected effects.
DENSITY_CM3 = 1e17
density = DENSITY_CM3 * 1e-21                     # 1/nm^3
PHONON_LIFE = 1000.0                            # fs, rough
k_mean = gan.wave_number(e_mean)
extra = (density * force * v / PHONON * PHONON_LIFE
         / (k_mean**3 / (6 * np.pi**2)))
variants = [
    ("Bloch overlap included", gan, True),
    ("lattice at 450 K", Crystal(temperature=450.0), False),
    ("mass 10% heavier", Crystal(mass=0.22), False),
    ("hot phonons", Crystal(extra_phonons=extra), False)]
shifts = []
for number, (name, crystal, flag) in enumerate(variants):
    other = simulate(crystal, FIELD, 3000, 600, 700, 41 + number, flag)
    # Each variant must be steady (within its larger noise) and stay in
    # the central valley, or its drift would have no meaning.
    assert abs(other["halves"][1] / other["halves"][0] - 1) < 0.06
    assert (other["energies"] > SAT_E).mean() < 0.01
    shifts.append((name, 100 * (other["v"] / v - 1),
                   100 * np.hypot(other["error"], run["error"]) / v,
                   other["energies"].mean()))

e = run["energies"]
high = e[e > SAT_E]
dos_ratio = (SAT_COUNT * (SAT_MASS / gan.mass)**1.5 * np.sqrt(high - SAT_E)
             / (np.sqrt(high * (1 + gan.a * high)) * (1 + 2 * gan.a * high)))
sat_per_central = dos_ratio.sum() / len(e)
screen2 = density * COULOMB / EPS_STATIC / (2 * e_mean / 3)
angular = quad(lambda m: (1 - m) / (2 * k_mean**2 * (1 - m) + screen2)**2,
               -1, 1)[0]
impurity_rate = (2 * np.pi / HBAR * density * (COULOMB / EPS_STATIC)**2
                 * k_mean**2 / (4 * np.pi**2 * HBAR
                 * gan.velocity(k_mean, k_mean**2)) * angular)
momentum_rate = force / (HBAR * run["mean_kz"])
states = thermal_weight.sum() * (kgrid[1] - kgrid[0]) / np.pi**2
tunnel = quad(lambda x: 2 / force * np.sqrt(
    2 * (GAP**2 / 4 - x**2) / (GAP * gan.h2m)), -GAP / 2, GAP / 2)[0]

U = "10^7 cm/s"
print(f"mass {gan.mass:.2f} m0; nonparabolicity {gan.a:.2f} /eV")
print(f"optical phonon {1000*PHONON:.0f} meV; occupancy {gan.occupancy:.4f}")
print(f"permittivities {EPS_HIGH:.2f} (high), {EPS_STATIC:.2f} (static)")
print(f"acoustic: {DEFORMATION:.1f} eV, {ELASTIC_GPA:.0f} GPa")
print(f"field {FIELD:.0f} kV/cm; force {force:.4f} eV/nm; lattice 300 K")
print(f"rates at {e_test:.1f} eV, 1/ps: emission {1000*em:.2f}, "
      f"absorption {1000*ab:.2f}, acoustic {1000*ac:.2f}")
print(f"same by golden-rule sum, 1/ps: {1000*em_sum:.2f}, "
      f"{1000*ab_sum:.2f}, {1000*ac_sum:.2f}")
print(f"one flight: kz {z:.3f} to {z_end:.4f}, kperp {p:.3f} 1/nm, "
      f"time {duration:.0f} fs")
print(f"one flight: energy {e_a:.6f} to {e_b:.6f} eV, gain {e_b-e_a:.6f} eV")
print(f"one flight: velocity from gain {TO_CM*v_flight:.6f} {U}")
print(f"one flight: velocity by integral {TO_CM*v_integral:.6f} {U}")
print(f"reset model: tau {TAU:.0f} fs, flights {FLIGHTS}")
print(f"reset model: quadrature {TO_CM*v_exact:.4f} {U}")
print(f"reset model: energy gains {TO_CM*v_reset:.4f} "
      f"+- {TO_CM*reset_error:.4f} {U}")
print(f"reset model: unweighted flight mean {TO_CM*v_unweighted:.4f} {U}")
print(f"reset model: midpoint velocity {TO_CM*v_midpoint:.4f} {U}")
print(f"near-zero field mean energy {1000*e_rest:.2f} meV; "
      f"equilibrium integral {1000*e_equilibrium:.2f} meV")
print(f"main run: electrons {run['n']}, mean recorded time "
      f"{run['time']/run['n']/1000:.3f} ps each")
print(f"ceiling rate {1000*run['ceiling']:.2f} 1/ps; "
      f"null fraction {run['null']:.4f}")
print(f"real collisions {run['events']}; time per collision "
      f"{run['time']/run['events']:.3f} fs")
print(f"DRIFT from energy gains {TO_CM*v:.5f} "
      f"+- {TO_CM*run['error']:.5f} {U}")
print(f"DRIFT from path integral {TO_CM*run['direct']:.5f} {U}")
print(f"relative gap of these two {abs(run['direct']/v-1):.1e}")
print(f"DRIFT from clock samples {TO_CM*run['clock']:.5f} {U}; "
      f"error of difference {TO_CM*run['clock_error']:.5f}")
print(f"first, second half {TO_CM*run['halves'][0]:.4f}, "
      f"{TO_CM*run['halves'][1]:.4f} {U}")
print(f"average hbar*kz/m {TO_CM*v_band_mass:.4f} {U}, "
      f"excess {100*(v_band_mass/v-1):.2f} %")
print(f"mean energy {e_mean:.4f} eV; highest clock sample {e.max():.3f} eV")
print(f"total flight gain {run['gain']:.2f} eV; net phonons {run['net']}")
print(f"energy to phonons {PHONON*run['net']:.2f} eV; "
      f"stored change {run['stored']:.2f} eV")
print(f"assumed density {DENSITY_CM3:.1e} cm^-3; phonon lifetime "
      f"{PHONON_LIFE/1000:.1f} ps; added occupancy {extra:.4f}")
for name, shift, error, energy in shifts:
    print(f"drift change, {name}: {shift:.2f} +- {error:.2f} %; "
          f"mean energy {energy:.4f} eV")
print(f"rough satellites: {SAT_COUNT} valleys, {SAT_MASS:.1f} m0, "
      f"{SAT_E:.1f} eV up")
print(f"time fraction above satellite edge {len(high)/len(e):.2e}; "
      f"satellite/central population {sat_per_central:.2e}")
print(f"momentum loss 1/ps: phonons {1000*momentum_rate:.2f}, "
      f"impurities {1000*impurity_rate:.2f}")
print(f"largest equilibrium state occupancy {density/states:.4f}")
print(f"time fraction above rough gap {GAP:.1f} eV: {(e > GAP).mean():.1e}")
print(f"field / rough breakdown field of {BREAKDOWN:.0f} MV/cm: "
      f"{FIELD/1000/BREAKDOWN:.3f}")
print(f"interband tunnelling exponent {tunnel:.0f}")
print("tests ok")
```

Printed output:

```
mass 0.20 m0; nonparabolicity 0.20 /eV
optical phonon 92 meV; occupancy 0.0293
permittivities 5.35 (high), 8.90 (static)
acoustic: 8.0 eV, 265 GPa
field 70 kV/cm; force 0.0070 eV/nm; lattice 300 K
rates at 0.3 eV, 1/ps: emission 79.77, absorption 2.73, acoustic 1.84
same by golden-rule sum, 1/ps: 79.79, 2.73, 1.84
one flight: kz 0.500 to 0.7127, kperp 0.500 1/nm, time 20 fs
one flight: energy 0.093501 to 0.140442 eV, gain 0.046941 eV
one flight: velocity from gain 3.352901 10^7 cm/s
one flight: velocity by integral 3.352901 10^7 cm/s
reset model: tau 100 fs, flights 400000
reset model: quadrature 4.7439 10^7 cm/s
reset model: energy gains 4.7351 +- 0.0069 10^7 cm/s
reset model: unweighted flight mean 2.6137 10^7 cm/s
reset model: midpoint velocity 5.1058 10^7 cm/s
near-zero field mean energy 39.89 meV; equilibrium integral 39.27 meV
main run: electrons 6000, mean recorded time 11.222 ps each
ceiling rate 124.73 1/ps; null fraction 0.8071
real collisions 1620409; time per collision 41.551 fs
DRIFT from energy gains 2.23143 +- 0.00137 10^7 cm/s
DRIFT from path integral 2.23143 10^7 cm/s
relative gap of these two 7.4e-12
DRIFT from clock samples 2.23185 10^7 cm/s; error of difference 0.00037
first, second half 2.2302, 2.2327 10^7 cm/s
average hbar*kz/m 2.3369 10^7 cm/s, excess 4.73 %
mean energy 0.0853 eV; highest clock sample 1.541 eV
total flight gain 105168.64 eV; net phonons 1143113
energy to phonons 105166.40 eV; stored change 2.24 eV
assumed density 1.0e+17 cm^-3; phonon lifetime 1.0 ps; added occupancy 0.3271
drift change, Bloch overlap included: 1.98 +- 0.14 %; mean energy 0.0878 eV
drift change, lattice at 450 K: -18.59 +- 0.17 %; mean energy 0.0933 eV
drift change, mass 10% heavier: -7.43 +- 0.13 %; mean energy 0.0803 eV
drift change, hot phonons: -50.82 +- 0.21 %; mean energy 0.1296 eV
rough satellites: 6 valleys, 0.4 m0, 1.5 eV up
time fraction above satellite edge 2.97e-07; satellite/central population 4.44e-07
momentum loss 1/ps: phonons 26.34, impurities 1.16
largest equilibrium state occupancy 0.0437
time fraction above rough gap 3.4 eV: 0.0e+00
field / rough breakdown field of 3 MV/cm: 0.023
interband tunnelling exponent 1612
tests ok
```
